# Self-interaction and small polarons on reduced rutile (110): a referee's comment

**The argument under review.** The manuscript removes a bridging oxygen from a rutile TiO2(110) slab and relaxes it with PBE. The two electrons left behind occupy the bottom of the conduction band and spread over many Ti sites. The authors draw three conclusions. Reduced rutile has delocalized excess electrons; the observed gap feature, roughly 1 eV below the conduction band, therefore has another origin; and if it did come from Ti3+ small polarons, each would be bound by about 1 eV. They add that a +U term can produce the feature, but regard this as an artefact of U.

The first two conclusions rest on a comparison that PBE biases, and the third confuses two energies. The remark about U is partly right.

**Does PBE treat spread and compact electrons evenly?**

Consider one electron with density \(n\). Its Hartree energy \(E_H\) is a repulsion of the electron with itself, which exact exchange cancels. An approximate functional leaves the error \(R=E_H+E_{xc}\), which should be zero for every one-electron density.

Divide the electron equally among \(M\) distant copies of one density, each carrying \(n/M\). The Hartree energy is quadratic in density, so each copy contributes \(E_H/M^2\) and together they give \(E_H/M\); the terms between copies vanish at large distance. Local exchange is proportional to \(-\int n^{4/3}\), so the copies give \(M\,M^{-4/3}=M^{-1/3}\) times the undivided value \(-C\). For local exchange alone,

\[
R(M)=\frac{E_H}{M}-C\,M^{-1/3}.
\]

If the terms nearly cancel at \(M=1\), then \(R(2)\approx(0.50-0.79)E_H<0\). Spreading over two fragments is rewarded, although the true interaction energy is zero in both cases. The reward does not grow indefinitely: both terms of \(R(M)\) vanish as \(M\to\infty\), so for isolated fragments the error eventually returns to zero from below.

PBE shows the same bias. For a Gaussian density of width 1 bohr, radial quadrature gives \(E_H=0.2821\) hartree and PBE errors of 0.0028, −0.0879 and −0.1181 hartree for \(M=1,2,4\). The false gain from one to two fragments is 0.0907 hartree (2.47 eV). PBE0, with a quarter of exact exchange, lowers it to 0.0674 hartree, so a hybrid reduces the error without removing it. These magnitudes do not carry over to TiO2, where screening and orbital shape matter. The sign of the bias is what concerns the manuscript.

**What does this bias do to a polaron?**

A minimal model suffices. Let one electron move on a periodic square lattice with hopping amplitude \(-t\), site populations \(n_i\) and \(\sum_i n_i=1\). A classical displacement \(x_i\) lowers the energy of site \(i\). The residual error is represented by a quadratic term with \(S>0\):

\[
E=\langle T\rangle-g\sum_i x_i n_i+\frac K2\sum_i x_i^2+\frac S2\sum_i n_i^2 .
\]

The quadratic form is meant for a solid, where the electron is added to an existing density, rather than for the isolated fragments above. Expanding \(E_{xc}\) about that density gives a linear part, which only shifts the site levels, and a quadratic part, which joins the Hartree self-repulsion. This holds where the added density is small compared with the existing one. Divided among \(M\) equivalent sites, the sum of the two quadratic parts then scales as \(1/M\). Taking \(S>0\) assumes that the Hartree part is the larger; the sum then keeps favouring a more spread electron. Setting \(\partial E/\partial x_i=-gn_i+Kx_i\) to zero gives \(x_i=gn_i/K\). The two lattice terms become \(-(g^2/K)\sum n_i^2+\tfrac12(g^2/K)\sum n_i^2\), so with \(\Lambda=g^2/K\),

\[
E=\langle T\rangle-\frac{\Lambda'}2\sum_i n_i^2,\qquad \Lambda'=\Lambda-S .
\]

In this model self-interaction subtracts directly from the lattice coupling that makes the polaron.

To find when localization wins, put amplitude \(\cos\theta\) on one site and \(\tfrac12\sin\theta\) on each of its four neighbours. Each bond contributes \(-2t\cos\theta\,(\tfrac12\sin\theta)\), and there are four bonds. Hence

\[
\langle T\rangle=-4t\sin\theta\cos\theta\approx-4t\theta,
\]
\[
\sum_i n_i^2=\cos^4\theta+\tfrac14\sin^4\theta\approx1-2\theta^2 .
\]

For small \(\theta\), \(E\approx-\Lambda'/2-4t\theta+\Lambda'\theta^2\). This is lowest at \(\theta=2t/\Lambda'\), where the last two terms are \(-8t^2/\Lambda'+4t^2/\Lambda'\):

\[
E_{\rm pol}\approx-\frac{\Lambda'}2-\frac{4t^2}{\Lambda'} .
\]

A delocalized electron on a large lattice has the band-bottom energy \(-4t\). Equating the two energies and multiplying by \(2\Lambda'\) gives \(\Lambda'^2-8t\Lambda'+8t^2=0\). The root compatible with small \(\theta\) is

\[
\Lambda_c\approx(4+2\sqrt2)\,t .
\]

I take round parameters, chosen to put the level near the energy of interest: \(t=0.20\) eV, \(g=6\) eV/Å, \(K=20\) eV/Å\(^2\) and \(S=1.2\) eV. They illustrate the mechanism and do not predict TiO2. Then \(\Lambda=36/20=1.8\) eV. The estimated threshold is 1.37 eV; self-consistent diagonalization on a 10 by 10 lattice, with bisection in the coupling, gives 1.35 eV against the uniform state of that cell, whose energy is \(-4t-\Lambda'/200\). Against the large-lattice value \(-4t\), to which the estimate refers, the threshold is 1.34 eV.

Without self-interaction, \(\Lambda'=1.8\) eV lies above the threshold. With it, \(\Lambda'=0.6\) eV lies below. Minimizing over electron and lattice together, from a localized start, leaves 0.94 electron on one site in the first case and 0.01 on every site in the second. The hopping and the lattice coupling are the same in both. A delocalized PBE solution therefore cannot by itself rule out a polaron.

**Is a level 1 eV deep a polaron bound by 1 eV?**

No. Set \(S=0\) and let \(E_f=-4t-E_{\rm pol}\) be the formation energy, the gain relative to a delocalized electron in an undistorted lattice. Photoemission is fast compared with the lattice. Relative to the band edge, its level depth \(D\) is the cost of moving the electron to the band bottom with all \(x_i\) frozen. The final energy is \(-4t+E_{\rm strain}\), because the distortion remains. Therefore

\[
D=(-4t+E_{\rm strain})-E_{\rm pol}=E_f+E_{\rm strain},
\]
\[
E_{\rm strain}=\frac K2\sum_i x_i^2=\frac\Lambda2\sum_i n_i^2 .
\]

Here the band edge is that of the undistorted lattice. With \(\theta=2t/\Lambda\), the strain is \(\tfrac{\Lambda}{2}(1-2\theta^2)=\Lambda/2-4t^2/\Lambda\). Adding \(E_f\approx\Lambda/2+4t^2/\Lambda-4t\) cancels the \(t^2\) terms, and \(D\approx\Lambda-4t\).

In the example the minimized energy is −0.993 eV and the band bottom is −0.800 eV, so \(E_f=0.193\) eV. The strain is 0.797 eV, and the sum is \(D=0.990\) eV, close to the estimate \(1.8-0.8=1.0\) eV. About four fifths of the depth is lattice strain. A level near 1 eV is thus compatible with a formation energy of a few tenths of an eV or less. Neither number is a hopping barrier, which requires the path between two sites.

**Would PBE show the level if it were given the right geometry?**

Freeze the polaron distortion and place a fraction \(f\) of an electron in an orbital with site weights \(p_i\):

\[
E(f)=f\Big(\langle T\rangle-g\sum_i x_ip_i\Big)+\frac S2f^2\sum_i p_i^2 .
\]

The constant strain is omitted. The orbital is stationary, so its relaxation does not contribute to the first derivative:

\[
\frac{dE}{df}=\langle T\rangle-g\sum_i x_ip_i+Sf\sum_i p_i^2 ,
\]

which is the occupied eigenvalue. For \(S=0\) it does not depend on \(f\), and the eigenvalue equals the total-energy difference. For \(S>0\) it rises with filling, so the level is too high when full.

The size follows from the strain: \(\sum n_i^2=2(0.797)/1.8=0.885\). With the orbital held fixed, \(S=1.2\) eV would raise the level by 1.06 eV, more than its whole depth. The electron avoids part of this by spreading, and the self-consistent depth is 0.21 eV instead of 0.99 eV. Single-point PBE levels at a polaron geometry would therefore not settle the question either.

**Is the +U result an artefact?**

It can be. The usual correction for one electron is

\[
\frac U2\sum_i(n_i-n_i^2)=\frac U2-\frac U2\sum_i n_i^2 .
\]

The constant corresponds to a common shift of all site levels, including the band edge. The rest replaces \(S\) by \(S-U\), so \(\Lambda'=\Lambda-S+U\). The relaxed eigenvalue is \(\langle T\rangle-\Lambda'\sum n_i^2=E_{\rm pol}-\tfrac{\Lambda'}2\sum n_i^2\), and the expansion above gives a depth of about \(\Lambda'-4t\). The depth follows \(U\) almost one for one: it is 0.78, 0.99 and 1.29 eV for \(U=1.0\), 1.2 and 1.5 eV. Matching a measured level near 1 eV therefore does not validate \(U\).

A better condition is that \(E(f)\) be linear, which here means \(U=S\). The quantity \(E(1/2)-E(1)/2\) measures the departure from linearity, since \(E(0)=0\). It is −0.100 eV for the uncorrected functional and +0.034 eV when \(U\) exceeds \(S\) by 0.3 eV. The limit of a rigid lattice, \(\Lambda=0\), shows the danger of a large \(U\): then \(\Lambda'=U-S\), and a localized state becomes the lowest in energy once this exceeds \(\Lambda_c\), with no lattice distortion at all. That would be an artefact. Localization at \(U=S\) is not, within this model. These values of \(U\) belong to the model's orbitals and should not be copied into a slab calculation.

**Would a corrected functional find the polaron unaided?**

Not necessarily. Mix into the uniform state on \(N=L^2\) sites a small amplitude \(\sin\theta\) of the longest cosine wave \(w_i\), normalized and orthogonal to it. The band energy rises by \(e_k\theta^2\), with \(e_k=2t[1-\cos(2\pi/L)]\). Since \(\sum_i w_i=0\), to second order

\[
\sum_i n_i^2=\frac{1-2\theta^2}{N}+\frac{6\theta^2}{N}=\frac{1+4\theta^2}{N},
\]
\[
\Delta E=\theta^2\left(e_k-\frac{2\Lambda'}{N}\right).
\]

With \(S\) removed, \(e_k=0.076\) eV exceeds \(2(1.8)/100=0.036\) eV. The uniform state is a local minimum at −0.809 eV, although the polaron lies 0.184 eV lower. A start from the uniform density with 10% random noise returns to the uniform state. On this square lattice a larger cell does not help: the instability needs \(\Lambda'>Ne_k/2\), which is \(16t\) for \(L=4\) and \(19.1t\) for \(L=10\), and rises towards \(2\pi^2t\) because \(e_k\approx t(2\pi/L)^2\) at large \(L\). The saturation is special to two dimensions: the same threshold grows with \(L\) on a cubic lattice and falls as \(1/L\) on a chain, where a long enough cell does make the uniform state unstable. The authors should start from structures distorted around chosen Ti sites and compare total energies.

**Does the vacancy hold the electrons in place?**

The one-electron polaron above forms with no vacancy, so a vacancy is not required for self-trapping. To see what it adds, I place two parallel-spin electrons on the lattice and lower two diagonally adjacent sites by 0.10 eV each. With one orbital per site, as here, Pauli exclusion removes the on-site repulsion between parallel spins; longer-range repulsion is neglected.

With \(S=0\), two polarons form on the pocket sites, with at least 0.95 electron on each. Two also form on distant sites, with 0.94 on each and levels 0.99 eV deep. The distant pair costs 0.185 eV more, close to the \(2\times0.10\) eV of lost attraction. With \(S=1.2\) eV, a start from two electrons localized in the pocket spreads until no site holds more than 0.09 electron; this figure is set by the 10 by 10 cell and falls to about 0.03 on a 20 by 20 lattice.

The vacancy thus supplies the electrons and can bias their positions, while the lattice traps them. Where they settle on the real surface depends on differences between surface and subsurface Ti sites, on long-range Coulomb forces and on temperature, all absent here.

**Requested changes.** The claim of intrinsic delocalization should be withdrawn unless it survives a functional whose \(E(f)\) is close to linear for the Ti 3d state, with several distorted starting structures. The formation energy and the vertical level depth should be reported separately. If the localized solution is then lower and its vertical level falls near the observed feature, Ti3+ polarons are a consistent assignment; if not, the authors will have evidence for their view that the present PBE result cannot supply.
